How Broyden's Two Methods Respond to Changes of Variables and Residuals, part 2

Broyden's methods solve F(x) = 0 in Rⁿ by x_{k+1} = x_k − H_kF_k, F_k = F(x_k), where J approximates the Jacobian and H = J⁻¹. In a self-consistent-field problem g(x) is the output of one cycle. Linear mixing, H = −αI, supplies the start H₀. A step gives s = x_{k+1} − x_k, y = F_{k+1} − F_k and the mismatch r = s − Hy = −HF_{k+1}. Updated matrices carry a +, and H₊y = s. The changes are Δ = H₊ − H and Γ = J₊ − J; |·| is Euclidean length, ‖·‖ the Frobenius norm, ⟨X,Z⟩ = tr(XᵀZ).

Invertible maps x̃ = Bx + c, F̃(x̃) = AF(x) change the representation. If H̃_k = BH_kA⁻¹ (covariant), then

x̃_{k+1} = Bx_k + c − BH_kA⁻¹AF_k = Bx_{k+1} + c.  (6)

The second method makes the least change of H, the first the least change of J. For H they read, in that order,

H₊ = H + r yᵀ/(yᵀy)  (7)

H₊ = (I + r sᵀ/(sᵀHy))H = H + r sᵀH/(sᵀHy),  det J₊/det J = sᵀHy/(sᵀs).  (10)

For J the second reads J₊ = J + (y − Js)yᵀJ/(yᵀJs). Run in the new representation and mapped back, the second and first methods give

Δ = r yᵀW/(yᵀWy),  W = AᵀA.  (13)

Γ = (y − Js)sᵀV/(sᵀVs),  V = BᵀB.  (14)

So the second is invariant under B, the first under A. Under the other map, with r ≠ 0, covariance needs y to be an eigenvector of W (second) or s of V (first). Both belong to the family

H₊ = H + r vᵀ/(vᵀy),  (16)

which keeps H on residuals orthogonal to v; v = Wy for the second method, HᵀVs for the first. With θ the angle between v and y, ‖Δ‖ is

‖r vᵀ‖/|vᵀy| = |r||v|/|vᵀy| = (|r|/|y|)/|cos θ|.  (20)

The first road to these updates minimises ‖Δ‖ subject to Δy = r; the second fixes the hyperplane, through a projector Π.

The molecular example is Li₂ at 5.0 bohr, restricted Hartree–Fock, 6-31G basis. First come the conditions under which the invariance is lost.

The start must be mapped. A user who rescales the variables and then sets H̃₀ = −αI has changed the initial model to H₀ = −αB⁻¹, and the second method follows a different path from its first step.

Step control must respect the map. A line search or a stopping test on |F̃| = |AF| depends on A and spoils the residual invariance of the first method. It does no harm to the variable invariance of the second, since B leaves F unchanged. A cap on |s̃| = |Bs| has the opposite effect.

The map must be linear or affine. Under a nonlinear change of variables s̃ is no longer a fixed matrix times s.

In a self-consistent-field problem F = g(x) − x lives in the same space as x, and a change of basis maps both, A = B. The start −αI is then covariant by itself, since B(−αI)B⁻¹ = −αI. By (13) and (14) the second method acquires W = BᵀB and the first V = BᵀB, so neither preserves all updates under a change of basis unless B is a multiple of an orthogonal matrix. A particular run can still be unaffected, for instance when the only change is to rescale a basis function whose row and column vanish in every density matrix of the run. The metric is part of the definition of the mixing scheme.

Let P be an invertible preconditioner. The Kerker filter, which damps long-wavelength components of the density residual, vanishes at zero wavevector and is invertible only on residuals that carry no net charge, so for it the argument is to be read in that subspace. P can be inserted in two ways: replace F by PF and start from −αI, or keep F and start from H₀ = −αP. The first way is the map A = P, B = I with H̃₀ = H₀P⁻¹ = −αI, which is the covariant image of H₀ = −αP. For the first method the two ways give the same iterates. For the second method, replacing F by PF equals starting from −αP and also using the metric W = PᵀP in (13).

Several pairs at once

Collect m ≤ n steps and residual changes as the columns of n×m matrices S and Y, with Y of full column rank so that YᵀY is invertible. The condition is H₊Y = S, or ΔY = R with R = S − HY. On the first road, take Δ* = R(YᵀY)⁻¹Yᵀ, which satisfies Δ*Y = R. Any feasible Δ is Δ* + Z with ZY = 0, and

⟨Δ*,Z⟩ = tr(Y(YᵀY)⁻¹RᵀZ) = tr((YᵀY)⁻¹RᵀZY) = 0,

so ‖Δ‖² = ‖Δ*‖² + ‖Z‖² as before. On the second road, Π = Y(YᵀY)⁻¹Yᵀ is the orthogonal projector on the span of the columns of Y, and ΔΠ = Δ* for every feasible Δ. Exchanging S with Y and H with J, with S of full column rank so that SᵀS is invertible, gives the least change of J subject to J₊S = Y. The multisecant updates are

H₊ = H + (S − HY)(YᵀY)⁻¹Yᵀ,  J₊ = J + (Y − JS)(SᵀS)⁻¹Sᵀ.  (21)

With A = I, S̃ = BS and H̃ = BH, the first formula gives H̃₊ = BH + B(S − HY)(YᵀY)⁻¹Yᵀ = BH₊. With B = I, Ỹ = AY and J̃ = AJ, the other gives J̃₊ = AJ₊. For m = n, Y is invertible, (YᵀY)⁻¹Yᵀ = Y⁻¹, and H₊ = SY⁻¹: the constraint leaves no freedom and no metric survives.

Building the update of H on H = −αI gives H₊F = −αF + (S + αY)γ with γ = (YᵀY)⁻¹YᵀF, so

x₊ = x − Sγ + α(F − Yγ).

Setting the gradient of |F − Yγ|² to zero gives YᵀYγ = YᵀF, so γ is the least-squares coefficient vector. This is Anderson mixing. The length it minimises is a length of residuals, which is the metric to which a method of the second kind is sensitive.

A model that can be followed by hand

Take the dimensionless linear model F = J*(x − x*) with rows of J* equal to (−3, 1) and (1, −4), x* = (1, 1), x₀ = (0, 0), α = 0.5, so H₀ = −0.5I and J₀ = −2I. Then F₀ = −J*x* = (2, 3) and s = x₁ = 0.5F₀ = (1, 1.5). With x₁ − x* = (0, 0.5), F₁ = (0.5, −2). Therefore

y = (−1.5, −5),  H₀y = (0.75, 2.5),  r = (0.25, −1),  y − J₀s = (0.5, −2).

The check r = −H₀F₁ = 0.5·(0.5, −2) holds. The scalars are sᵀs = 1 + 2.25 = 3.25, yᵀy = 2.25 + 25 = 27.25, sᵀH₀y = 0.75 + 3.75 = 4.5 and yᵀJ₀s = −2(−1.5 − 7.5) = 18.

The second update (7) has entries

−0.5 + 0.25(−1.5)/27.25 = −0.51376,  0.25(−5)/27.25 = −0.04587,
(−1)(−1.5)/27.25 = 0.05505,  −0.5 + (−1)(−5)/27.25 = −0.31651.

The first update in the form (10) uses sᵀH₀ = (−0.5, −0.75):

−0.5 + 0.25(−0.5)/4.5 = −0.52778,  0.25(−0.75)/4.5 = −0.04167,
(−1)(−0.5)/4.5 = 0.11111,  −0.5 + (−1)(−0.75)/4.5 = −0.33333.

With |r|² = 0.0625 + 1 = 1.0625, the changes of H are √(1.0625/27.25) = 0.19746 for the second method and, from (20) with |v|² = 0.25 + 0.5625 = 0.8125, √(1.0625 × 0.8125)/4.5 = 0.20647 for the first. With |y − J₀s|² = 4.25, the changes of J are √(4.25/3.25) = 1.14354 for the first method and, with yᵀJ₀ = (3, 10), √(4.25 × 109)/18 = 1.19574 for the second. Each method has the smaller change in its own matrix.

The second iterate has a simple form for the whole family (16). Using −H₀F₁ = r and y − F₁ = −F₀,

x₂ = x₁ − H₀F₁ − r vᵀF₁/(vᵀy) = x₁ + λr,  λ = −vᵀF₀/(vᵀy).

All members land on one line, and the metric only sets λ. For the second method with metric W, v = Wy. For the first with metric V, vᵀ = sᵀVH₀, and −H₀F₀ = s gives λ = sᵀVs/(sᵀVH₀y). Take the map T = diag(1, 4), so TᵀT = diag(1, 16).

Second method, plain or with x → Tx: −yᵀF₀ = 3 + 15 = 18, λ = 18/27.25, x₂ = (1.16514, 0.83945).

Second method with F → TF: Wy = (−1.5, −80), λ = (3 + 240)/(2.25 + 400) = 243/402.25, x₂ = (1.15103, 0.89590).

First method, plain or with F → TF: λ = 3.25/4.5, x₂ = (1.18056, 0.77778).

First method with x → Tx: Vs = (1, 24), λ = (1 + 36)/(0.75 + 60) = 37/60.75, x₂ = (1.15226, 0.89095).

These are the values obtained by running the unweighted formulas on the transformed problems and mapping back. The distances |x₂ − x*| are 0.23032, 0.18343, 0.28633 and 0.18729 in the same order, so both changes of metric happen to improve x₂. The point of the line nearest to x* has λ = rᵀ(x* − x₁)/|r|² = 0.5/1.0625, about 0.47. The four values of λ are about 0.661, 0.604, 0.722 and 0.609, all larger than 0.47, so here the smaller λ is the better one. This belongs to this model and this T.

The invariance does not depend on linearity of F. On a six-dimensional problem with a sine term, and maps with singular values between 1 and 10, six steps of the first method deviate by at most 8.9×10⁻¹⁶ under the residual map and by 4.9×10⁻² under the variable map. For the second method the figures are 3.1×10⁻² under the residual map and 4.4×10⁻¹⁶ under the variable map. The multisecant forms (21) with up to three pairs give 3.3×10⁻¹⁴ and 4.9×10⁻² for the first kind, 3.1×10⁻² and 1.1×10⁻¹⁵ for the second. The large figures are the same with and without memory to the two digits shown. The largest deviation occurs at x₂, which both forms share, since only one pair exists then; the deviations at later steps are smaller and differ between the two forms. A brute-force solution of the constrained least-squares problems over all 36 entries, plain, weighted and with three pairs, agrees with (7), (13) and (21) to 6.5×10⁻¹⁴ in Frobenius norm.

Li₂

The unknown is the closed-shell density matrix D in the basis of 18 atomic orbitals, stored as a vector of 324 entries. One cycle builds the Fock matrix from D, solves the generalised eigenproblem with the overlap matrix (written O here, since S denotes steps), occupies the three lowest orbitals doubly and returns D_out. The residual is F = D_out − D, and α = 0.5. The Löwdin representation of a matrix X is X̃ = O^{1/2}XO^{1/2}. In components X̃_{ab} = Σ_{cd} (O^{1/2})_{ac}(O^{1/2})_{bd} X_{cd}, because O^{1/2} is symmetric, so on the vector of entries the map is the Kronecker product L = O^{1/2}⊗O^{1/2}, with LᵀL = O⊗O. The eigenvalues of L are √(oᵢoⱼ), with oᵢ those of O, so its condition number is the ratio of the largest to the smallest oᵢ. These are 3.70099 and 0.00422, with ratio 876.8. L is far from a multiple of an orthogonal matrix.

Either A or B may be I or L, which gives four representations, each started from H̃₀ = −αBA⁻¹. All residual norms are quoted as |LF|, and every run stops when this falls below 10⁻⁸, so the stopping test does not depend on the representation. By (6) the first step is common to all runs: the norm goes from 9.7839×10⁻² to 6.7895×10⁻². The first update separates them. By the eigenvector criterion the updated matrix of the first method must change under B = L unless s₀ is an eigenvector of W = O⊗O, and that of the second under A = L unless y₀ is. An eigenvector has cosine 1 with its image under W. The computed cosines are 0.5686 for s₀ and 0.4998 for y₀.

By (13) and (14), the eight runs should fall into four pairs, and they do. The norms at steps 2, 4 and 6 and the step counts are:

first method, variables AO: 1.1334×10⁻², 6.1133×10⁻⁴, 6.7939×10⁻⁵, 14 steps
first method, variables Löwdin: 6.8641×10⁻³, 6.2858×10⁻⁴, 1.1323×10⁻⁴, 13 steps
second method, residual AO: 1.2755×10⁻², 5.5408×10⁻⁴, 6.6985×10⁻⁵, 12 steps
second method, residual Löwdin: 6.9178×10⁻³, 6.1268×10⁻⁴, 5.7026×10⁻⁵, 13 steps

Each line holds for both choices of the representation that is not named. Relative to the run done wholly in the AO basis, the largest change of any AO density-matrix element up to step 6 is, for the first method, 2.3×10⁻¹³ under the residual map and 2.5×10⁻³ under the variable map or under both maps. For the second method it is 3.3×10⁻¹³ under the variable map and 2.9×10⁻³ under the residual map or under both. The entry "both" is the ordinary change of basis, A = B = L, and neither method survives it. The deviations of order 10⁻¹³ are larger than in the six-dimensional problem. They do not require an ill-conditioned map: an orthogonal map in place of L, or a perturbation of the starting density at the level of machine precision with no map at all, gives deviations of the same order.

Judged by |LF|, the output shows no consistent winner among the metrics. The Löwdin metric gives the smaller residual at step 2 for both methods and the larger one at step 4. At step 6 it gives the larger residual for the first method and the smaller for the second. It saves one step for the first method and costs one for the second. These comparisons depend on the norm used to judge them: in the plain AO norm |F| the Löwdin metric gives the larger residual at steps 2, 4 and 6 for both methods. All counts lie between 12 and 14, against 50 for linear mixing with the same α and threshold. These counts belong to α = 0.5 and to a start built from the PySCF minao guess. With α between 0.3 and 0.8 and other standard guesses the Broyden counts range from 10 to 19 and the linear-mixing counts from 27 to 95, and the one-step differences between the metrics can vanish or change sign. The theory above predicts which runs coincide and makes no prediction about these counts.

The Löwdin metric does have a property that the AO metric lacks. Its squared length is |LX|² = tr(XᵀOXO). If the basis functions are recombined by an invertible matrix M, then O′ = MᵀOM and X′ = M⁻¹XM⁻ᵀ, so that the density is unchanged, and

tr(X′ᵀO′X′O′) = tr(M⁻¹XᵀM⁻ᵀ · MᵀOM · M⁻¹XM⁻ᵀ · MᵀOM) = tr(M⁻¹XᵀOXOM) = tr(XᵀOXO).

The same cancellation holds with two different matrices in place of Xᵀ and X, so the inner product is preserved as well as the length. A method run with this metric selects the same hyperplanes in every basis that spans the same function space, whereas rescaling a single basis function by a factor other than ±1 changes the plain sum of squared AO elements whenever the matrix has a nonzero element in that function's row or column.

The electron count is conserved along every run. Every D_out has tr(D_out O) = 6, and the start is itself an output density. If tr(D_kO) = 6, then tr(F_kO) = 0. Mapped back to the AO representation, every run has H₀ = −αI and updates of the form (16), so H_k = −αI + Σⱼ rⱼvⱼᵀ/(vⱼᵀyⱼ). Suppose all earlier rⱼ satisfy tr(rⱼO) = 0. Then H_k applied to a vector with this property gives −α times that vector plus a combination of the rⱼ, which has the property too. Hence the step −H_kF_k has it, tr(D_{k+1}O) = 6, F_{k+1} has it, and so does the new mismatch r_k = −H_kF_{k+1}. The induction closes, and the final trace is 6.00000000. Intermediate D need not be idempotent, so energies are evaluated from D_out. The output density of the starting point has energy −14.86526582 hartree, and the converged value is −14.86544673 hartree (−404.51 eV), equal to the independent PySCF result in all printed digits; the eight decimals serve to compare the two solvers at this level of theory and say nothing about the accuracy of Hartree–Fock with this basis for the real molecule. The RHF energy falls by 0.17 millihartree in 6-31G* and by 5.7 millihartree in cc-pVTZ, and in 6-31G a spin-unrestricted solution lies 0.95 millihartree below the restricted one. The program and its output follow.

Calculated quantities

```
least change: max |brute force - formula| = 6.5e-14
n=6 method 1 memory 0: max dev, map F 8.9e-16, map x 4.9e-02
n=6 method 2 memory 0: max dev, map F 3.1e-02, map x 4.4e-16
n=6 method 1 memory 3: max dev, map F 3.3e-14, map x 4.9e-02
n=6 method 2 memory 3: max dev, map F 3.1e-02, map x 1.1e-15
model (dimensionless): J* [-3.00000, 1.00000, 1.00000, -4.00000] x* [1.00000, 1.00000]
x0 [0.00000, 0.00000] alpha 0.5 T diag [1.00000, 4.00000]
F0 [2.00000, 3.00000] s=x1 [1.00000, 1.50000] F1 [0.50000, -2.00000]
y [-1.50000, -5.00000] r [0.25000, -1.00000] y-J0 s [0.50000, -2.00000]
s.s 3.25000  y.y 27.25000  s.H0y 4.50000  y.J0s 18.00000
s.F1 -2.50000  y.F1 9.25000
first  J1 [-1.84615, 0.23077, -0.61538, -2.92308]
first  H1 [-0.52778, -0.04167, 0.11111, -0.33333]
second J1 [-1.91667, 0.27778, -0.33333, -3.11111]
second H1 [-0.51376, -0.04587, 0.05505, -0.31651]
|dH|_F first 0.20647 second 0.19746
|dJ|_F first 1.14354 second 1.19574
method 1 plain: x2 [1.18056, 0.77778] |x2-x*| 0.28633
method 1 F->TF: x2 [1.18056, 0.77778] |x2-x*| 0.28633
method 1 x->Tx: x2 [1.15226, 0.89095] |x2-x*| 0.18729
method 2 plain: x2 [1.16514, 0.83945] |x2-x*| 0.23032
method 2 F->TF: x2 [1.15103, 0.89590] |x2-x*| 0.18343
method 2 x->Tx: x2 [1.16514, 0.83945] |x2-x*| 0.23032
Li2 RHF/6-31G: R 5.0 bohr, 18 AOs, 324 unknowns, alpha 0.5
overlap eigenvalues 0.00422 to 3.70099, ratio 876.8
cos(s0, W s0) 0.5686  cos(y0, W y0) 0.4998, W = S x S
Loewdin residual norm: k=0 9.7839e-02, k=1 6.7895e-02, stop 1e-08
m1 x:AO F:AO |F| k=2 1.1334e-02 k=4 6.1133e-04 k=6 6.7939e-05 steps 14
m1 x:AO F:Lo |F| k=2 1.1334e-02 k=4 6.1133e-04 k=6 6.7939e-05 steps 14
m1 x:Lo F:AO |F| k=2 6.8641e-03 k=4 6.2858e-04 k=6 1.1323e-04 steps 13
m1 x:Lo F:Lo |F| k=2 6.8641e-03 k=4 6.2858e-04 k=6 1.1323e-04 steps 13
m2 x:AO F:AO |F| k=2 1.2755e-02 k=4 5.5408e-04 k=6 6.6985e-05 steps 12
m2 x:AO F:Lo |F| k=2 6.9178e-03 k=4 6.1268e-04 k=6 5.7026e-05 steps 13
m2 x:Lo F:AO |F| k=2 1.2755e-02 k=4 5.5408e-04 k=6 6.6985e-05 steps 12
m2 x:Lo F:Lo |F| k=2 6.9178e-03 k=4 6.1268e-04 k=6 5.7026e-05 steps 13
m1 max|dD_AO| k<=6: map F 2.3e-13, map x 2.5e-03, both 2.5e-03
m2 max|dD_AO| k<=6: map F 2.9e-03, map x 3.3e-13, both 2.9e-03
linear mixing steps 50
E[D_out] start -14.86526582 hartree
E Broyden -14.86544673 hartree = -404.5094 eV
E PySCF   -14.86544673 hartree; tr(DS) 6.00000000
```
